# Transient Excess Growth in an Underdosed Atomic Layer Deposition Cycle: a numerical check

```python
# Result under test: a surface whose sites are all ready for precursor at the start
# gives a total transient excess of precursor uptake over steady uptake equal to
#     E = a^2 (1-b) / (a+b-ab)^2   saturated cycles.
# a: fraction of ready sites blocked by one precursor pulse (one metal atom each)
# b: fraction of blocked sites reopened by one co-reactant pulse
# Saturated cycle: every site takes up one precursor. a and b are constant.
# The example is underdosed TiN growth from TiCl4 and NH3 with rough parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def follow_cycles(a, b, start, cycles):
    """Bookkeeping of the two half-cycles, with no closed formula."""
    ready = start
    ready_before, uptake, reopened = [], [], []
    for _ in range(cycles):
        ready_before.append(ready)
        taken = a * ready
        ready -= taken
        freed = b * (1.0 - ready)
        ready += freed
        uptake.append(taken)
        reopened.append(freed)
    return np.array(ready_before), np.array(uptake), np.array(reopened)


def excess_formula(a, b):
    return a**2 * (1 - b) / (a + b - a * b)**2


# Formulas against explicit bookkeeping, edges included
largest_error = 0.0
for a in (0.0, 0.05, 0.3, 0.7, 1.0):
    for b in (0.0, 0.05, 0.4, 0.8, 1.0):
        if a == 0 and b == 0:
            continue
        D = a + b - a * b
        q = (1 - a) * (1 - b)
        ready, uptake, freed = follow_cycles(a, b, 1.0, 1200)
        total = np.sum(uptake - uptake[-1])
        largest_error = max(largest_error, abs(total - excess_formula(a, b)))
        assert abs(total - excess_formula(a, b)) < 1e-9
        assert abs(uptake[-1] - a * b / D) < 1e-12
        if a > 0 and b > 0:
            assert abs(1 / uptake[-1] - (1 / a + 1 / b - 1)) < 1e-9
        steps = np.arange(1200)
        assert np.allclose(ready, b / D + (1 - b / D) * q**steps, atol=1e-12)
        partial = np.sum(uptake[:7] - uptake[-1])
        assert abs(partial - excess_formula(a, b) * (1 - q**7)) < 1e-10
        freed_total = np.sum(freed - freed[-1])
        assert abs(freed_total + a * b * (1 - a) * (1 - b) / D**2) < 1e-9
        assert abs(total - freed_total - a * (1 - b) / D) < 1e-9
        if a > 0:
            assert total <= 1 - b + 1e-9
        for start in (0.0, 0.35, 0.8):
            other = follow_cycles(a, b, start, 1200)[1]
            assert abs(np.sum(other - other[-1]) - a * (start - b / D) / D) < 1e-9

# Example inputs: rough typical or assumed values
temperature = 673.0            # K
site_density = 1.5             # sites per nm^2
lattice_parameter = 0.42       # nm, four TiN units per cubic cell
mass_u = {"TiCl4": 189.67, "NH3": 17.031}
pressure_torr = {"TiCl4": 0.02, "NH3": 0.5}
pulse_s = {"TiCl4": 0.05, "NH3": 0.3}
reaction_probability = {"TiCl4": 1e-3, "NH3": 1e-6}
gases = ("TiCl4", "NH3")


def flux(gas, T):
    """Collisions per nm^2 and second."""
    mass = mass_u[gas] * const.atomic_mass
    pressure = pressure_torr[gas] * const.torr
    return pressure / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18


def exposure(gas, T=temperature, activation_eV=0.0, tail_s=0.0):
    """Expected reactive hits per site during one pulse."""
    boost = np.exp(-activation_eV * const.e / const.k * (1 / T - 1 / temperature))
    return (reaction_probability[gas] * boost * flux(gas, T)
            * (pulse_s[gas] + tail_s) / site_density)


hits = {gas: exposure(gas) for gas in gases}
conversion = {gas: 1 - np.exp(-hits[gas]) for gas in gases}
for gas in gases:
    mass = mass_u[gas] * const.atomic_mass
    number_density = pressure_torr[gas] * const.torr / (const.k * temperature)
    speed = np.sqrt(const.k * temperature / mass)
    integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
    assert abs(number_density * speed * integral * 1e-18 / flux(gas, temperature) - 1) < 1e-8
    rate = hits[gas] / pulse_s[gas]
    decay = solve_ivp(lambda t, y: -rate * y, (0, pulse_s[gas]), [1.0],
                      rtol=1e-10, atol=1e-12)
    assert abs(1 - decay.y[0, -1] - conversion[gas]) < 1e-8

a, b = conversion["TiCl4"], conversion["NH3"]
D, q = a + b - a * b, (1 - a) * (1 - b)
saturated_nm = site_density * lattice_parameter**3 / 4
ready, uptake, freed = follow_cycles(a, b, 1.0, 200)
steady = uptake[-1]
running_excess = np.cumsum(uptake - steady)
excess = running_excess[-1]
assert abs(excess - excess_formula(a, b)) < 1e-10
cycles_95 = int(np.argmax(running_excess >= 0.95 * excess)) + 1

# Line through late film thicknesses
thickness = saturated_nm * np.cumsum(uptake)
late = np.arange(40, 101)
slope, intercept = np.polyfit(late, thickness[late - 1], 1)
assert abs(intercept - saturated_nm * excess_formula(a, b)) < 1e-9
assert abs(slope - saturated_nm * a * b / D) < 1e-11

# Individual random sites
rng = np.random.default_rng(7)
sites, random_cycles = 1_000_000, 25
site_ready = np.ones(sites, dtype=bool)
site_uptake = np.zeros(sites)
for _ in range(random_cycles):
    hit = site_ready & (rng.random(sites) < a)
    site_uptake += hit
    site_ready &= ~hit
    site_ready |= (~site_ready) & (rng.random(sites) < b)
random_excess = site_uptake.mean() - random_cycles * a * b / D
random_error = site_uptake.std() / np.sqrt(sites)
assert abs(random_excess - excess_formula(a, b)) < 5 * random_error


# Effects left out of the model, each followed through explicit cycles
def altered_run(precursor_step, reopening, start=1.0, kept=1.0):
    """Return total excess and steady uptake, both as sites used divided by all sites.

    This equals saturated cycles when each precursor takes one site. When each takes
    a pair, the number of precursors per site is half the returned value.
    """
    x, taken = start, []
    for _ in range(1500):
        after = precursor_step(x)
        taken.append(x - after)
        x = after * kept
        x = (x + reopening * (1 - x)) * kept
    taken = np.array(taken)
    assert abs(taken[-1] - taken[-2]) < 1e-12
    return np.sum(taken - taken[-1]), taken[-1]


def first_order_run(hits_a, hits_b, **options):
    return altered_run(lambda x: x * np.exp(-hits_a), 1 - np.exp(-hits_b), **options)


hits_a, hits_b = hits["TiCl4"], hits["NH3"]
assert abs(first_order_run(hits_a, hits_b)[0] - excess) < 1e-10
half_ready = 0.5
slow, fast = 0.5, 1.5
loss_barrier_eV, attempt_rate, purge_s = 2.0, 1e13, 5.0
loss_rate = attempt_rate * np.exp(-loss_barrier_eV * const.e / (const.k * temperature))
kept_in_purge = np.exp(-loss_rate * purge_s)
hotter_K, activation_eV, tail_s = 10.0, 0.5, 0.02

pair_ode = solve_ivp(lambda t, y: -hits_a * y**2, (0, 1), [0.8], rtol=1e-10, atol=1e-12)
assert abs(pair_ode.y[0, -1] - 0.8 / (1 + 0.8 * hits_a)) < 1e-8

effects = {
    "half of sites ready at start": first_order_run(hits_a, hits_b, start=half_ready),
    "uneven site reactivity": tuple(np.mean(
        [first_order_run(f * hits_a, f * hits_b) for f in (slow, fast)], axis=0)),
    "precursor binds to site pairs (saturated = one precursor per pair)": altered_run(lambda x: x / (1 + hits_a * x), b),
    "ready sites lost in purges": first_order_run(hits_a, hits_b, kept=kept_in_purge),
    "hotter surface": first_order_run(
        *[exposure(g, temperature + hotter_K, activation_eV) for g in gases]),
    "pump-out tail": first_order_run(*[exposure(g, tail_s=tail_s) for g in gases]),
}
largest_effect = max(effects, key=lambda name: abs(effects[name][0] - excess))

print(f"largest formula error on test grid: {largest_error:.1e} saturated cycles")
print(f"temperature: {temperature:.0f} K")
print(f"site density: {site_density:.1f} per nm^2")
print(f"TiN lattice parameter (rough): {lattice_parameter:.2f} nm")
print(f"saturated growth: {saturated_nm:.4f} nm per cycle")
for gas in gases:
    print(f"{gas} mass: {mass_u[gas]:.2f} u")
    print(f"{gas} pressure: {pressure_torr[gas]:.2f} Torr")
    print(f"{gas} pulse: {pulse_s[gas]:.2f} s")
    print(f"{gas} reaction probability (assumed): {reaction_probability[gas]:.0e}")
    print(f"{gas} flux: {flux(gas, temperature):.3e} per nm^2 per s")
    print(f"{gas} reactive hits per site: {hits[gas]:.4f}")
print(f"precursor conversion a: {a:.4f}")
print(f"co-reactant conversion b: {b:.4f}")
print(f"a+b-ab: {D:.4f}")
print(f"memory factor q per cycle: {q:.4f}")
print(f"steady ready fraction: {b / D:.4f}")
print(f"steady uptake: {steady:.4f} saturated cycles")
print(f"steady growth: {slope:.5f} nm per cycle")
for n in range(5):
    print(f"cycle {n + 1}: ready {ready[n]:.4f}, uptake {uptake[n]:.4f}, "
          f"excess so far {running_excess[n]:.4f}")
print(f"total excess: {excess:.4f} saturated cycles")
print(f"total excess thickness: {saturated_nm * excess:.5f} nm"
      f" = {10 * saturated_nm * excess:.4f} angstrom")
print(f"late-line intercept: {intercept:.5f} nm")
print(f"head start: {excess / steady:.3f} steady cycles")
print(f"cycles to collect 95 percent of excess: {cycles_95}")
print(f"random-site excess: {random_excess:.4f} +/- {random_error:.4f} saturated cycles")
print(f"excess counted by reopened sites: {np.sum(freed - freed[-1]):.4f} saturated cycles")
print(f"blocked fraction after a steady cycle: {1 - ready[-1]:.4f}")
print(f"assumed start: ready fraction {half_ready:.1f}")
print(f"assumed reactivity factors, half the sites each: {slow:.1f} and {fast:.1f}")
print(f"assumed site loss: barrier {loss_barrier_eV:.1f} eV, attempts {attempt_rate:.0e} per s")
print(f"each purge: {purge_s:.0f} s, ready sites lost {100 * (1 - kept_in_purge):.2f} percent")
print(f"assumed heating: {hotter_K:.0f} K, activation energy {activation_eV:.1f} eV")
print(f"assumed pump-out tail: {tail_s:.2f} s")
for name, (new_excess, new_steady) in effects.items():
    print(f"{name}: excess {new_excess:.4f}, steady {new_steady:.4f} saturated cycles")
print(f"largest change of excess: {largest_effect}")
print("finished without a failed check")
```

Output:

```
largest formula error on test grid: 1.1e-14 saturated cycles
temperature: 673 K
site density: 1.5 per nm^2
TiN lattice parameter (rough): 0.42 nm
saturated growth: 0.0278 nm per cycle
TiCl4 mass: 189.67 u
TiCl4 pressure: 0.02 Torr
TiCl4 pulse: 0.05 s
TiCl4 reaction probability (assumed): 1e-03
TiCl4 flux: 1.966e+04 per nm^2 per s
TiCl4 reactive hits per site: 0.6555
NH3 mass: 17.03 u
NH3 pressure: 0.50 Torr
NH3 pulse: 0.30 s
NH3 reaction probability (assumed): 1e-06
NH3 flux: 1.641e+06 per nm^2 per s
NH3 reactive hits per site: 0.3281
precursor conversion a: 0.4808
co-reactant conversion b: 0.2797
a+b-ab: 0.6260
memory factor q per cycle: 0.3740
steady ready fraction: 0.4468
steady uptake: 0.2148 saturated cycles
steady growth: 0.00597 nm per cycle
cycle 1: ready 1.0000, uptake 0.4808, excess so far 0.2660
cycle 2: ready 0.6537, uptake 0.3143, excess so far 0.3654
cycle 3: ready 0.5242, uptake 0.2520, excess so far 0.4026
cycle 4: ready 0.4757, uptake 0.2287, excess so far 0.4165
cycle 5: ready 0.4576, uptake 0.2200, excess so far 0.4217
total excess: 0.4249 saturated cycles
total excess thickness: 0.01180 nm = 0.1180 angstrom
late-line intercept: 0.01180 nm
head start: 1.978 steady cycles
cycles to collect 95 percent of excess: 4
random-site excess: 0.4237 +/- 0.0017 saturated cycles
excess counted by reopened sites: -0.1283 saturated cycles
blocked fraction after a steady cycle: 0.5532
assumed start: ready fraction 0.5
assumed reactivity factors, half the sites each: 0.5 and 1.5
assumed site loss: barrier 2.0 eV, attempts 1e+13 per s
each purge: 5 s, ready sites lost 5.13 percent
assumed heating: 10 K, activation energy 0.5 eV
assumed pump-out tail: 0.02 s
half of sites ready at start: excess 0.0408, steady 0.2148 saturated cycles
uneven site reactivity: excess 0.4208, steady 0.2121 saturated cycles
precursor binds to site pairs (saturated = one precursor per pair): excess 0.3366, steady 0.1616 saturated cycles
ready sites lost in purges: excess 0.4348, steady 0.1923 saturated cycles
hotter surface: excess 0.4199, steady 0.2408 saturated cycles
pump-out tail: excess 0.4923, steady 0.2468 saturated cycles
largest change of excess: half of sites ready at start
finished without a failed check
```
